# Time-Step Errors of Crank-Nicolson and Fourth-Order Taylor Propagation: verification in Python

```python
"""
Time-step errors of two propagators for i hbar dpsi/dt = H psi, H Hermitian.
Results under test, with x = E dt / hbar for an eigenstate of energy E:
  Crank-Nicolson: unitary; phase lag per step x - 2 arctan(x/2) ~ x^3/12.
  Fourth-order Taylor: powers bounded if and only if max|x| <= 2 sqrt(2);
  phase lag ~ x^5/120 and norm loss ~ x^6/144 per step for small x.
Example: electron in a harmonic well on a grid (energies eV, times fs,
lengths angstrom). "Lag" means numerical phase behind the exact phase.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm

HBAR = const.hbar / const.e * 1e15                    # eV fs
HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e20  # eV angstrom^2


def crank_nicolson(h, dt, hbar=HBAR):
    one = np.eye(len(h))
    a = 0.5j * dt / hbar * h
    return np.linalg.solve(one + a, one - a)


def taylor4(h, dt, hbar=HBAR):
    term = np.eye(len(h), dtype=complex)
    total = term.copy()
    for k in range(1, 5):
        term = term @ h * (-1j * dt / hbar / k)
        total = total + term
    return total


def propagate(step, psi, n):
    for _ in range(n):
        psi = step @ psi
    return psi


def measured_limit(h, hbar):
    """Largest dt with operator norm of the Taylor step <= 1, by bisection."""
    size = np.linalg.norm(h, 2)
    low, high = hbar / size, 5 * hbar / size
    for _ in range(50):
        mid = 0.5 * (low + high)
        if np.linalg.norm(taylor4(h, mid, hbar), 2) > 1 + 1e-10:
            high = mid
        else:
            low = mid
    return low


# ---- Symbolic modulus of the Taylor factor
x = sp.symbols("x", real=True)
factor = sum((-sp.I * x)**k / sp.factorial(k) for k in range(5))
modulus2 = sp.expand(factor * sp.conjugate(factor))
assert sp.expand(modulus2 - (1 + x**6 * (x**2 - 8) / 576)) == 0
ratio_series = sp.series(sp.exp(sp.I * x) * factor, x, 0, 7).removeO()
assert sp.expand(ratio_series - (1 + sp.I*x**5/120 - x**6/144)) == 0

# ---- General Hermitian matrices, hbar = 1
rng = np.random.default_rng(4)


def random_hermitian(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return 0.5 * (a + a.conj().T)


ha, hb = random_hermitian(12), random_hermitian(12)
product = np.eye(12)
for j in range(50):                       # time-dependent midpoint H
    h_mid = ha + hb * math.cos(0.7 * (j + 0.5))
    product = crank_nicolson(h_mid, 0.7, 1.0) @ product
unitarity_defect = np.linalg.norm(product.conj().T @ product - np.eye(12), 2)
assert unitarity_defect < 1e-11
absorbing = crank_nicolson(ha - 0.2j * np.eye(12), 0.7, 1.0)
assert np.linalg.norm(absorbing, 2) < 0.999      # Hermiticity is needed

h_neg = ha - 3.0 * np.eye(12)             # most negative level dominates
e_neg = np.linalg.eigvalsh(h_neg)
assert -e_neg[0] > 1.2 * abs(e_neg[-1])
limit_neg = measured_limit(h_neg, 1.0)
assert abs(limit_neg * abs(e_neg[0]) / math.sqrt(8) - 1) < 1e-7

# ---- Electron in a harmonic well on a grid
quantum, spacing, n_points, total_time = 1.0, 0.5, 41, 100.0
grid = spacing * (np.arange(n_points) - n_points // 2)
potential = 0.5 * quantum**2 * grid**2 / HBAR2_M
hop = HBAR2_M / (2 * spacing**2)
ham = (np.diag(2 * hop + potential)
       - hop * (np.eye(n_points, k=1) + np.eye(n_points, k=-1)))
levels, states = np.linalg.eigh(ham)
e0, e1, e_max = levels[0], levels[1], levels[-1]
phi0, phi1, phi_top = states[:, 0], states[:, 1], states[:, -1]
if phi0 @ (grid * phi1) < 0:
    phi1 = -phi1
start = (phi0 + phi1) / math.sqrt(2)
middle = 0.5 * (e0 + e1)
identity = np.eye(n_points)

e_bound = 4 * hop + potential.max()
assert levels[0] > 0 and e_max <= e_bound
dt_limit = math.sqrt(8) * HBAR / e_max
dt_safe = math.sqrt(8) * HBAR / e_bound
assert abs(measured_limit(ham, HBAR) / dt_limit - 1) < 1e-7

# One Crank-Nicolson step of the first excited state and of the top state
dt_cn = 0.1
n_cn = round(total_time / dt_cn)
cn = crank_nicolson(ham, dt_cn)
x1 = e1 * dt_cn / HBAR
exact_step = expm(-1j * ham * dt_cn / HBAR)
lag_one = np.angle(np.vdot(exact_step @ phi1, cn @ phi1))
assert x1**3 / 12 - x1**5 / 80 < lag_one < x1**3 / 12
x_top = e_max * dt_cn / HBAR
cn_top_phase = -np.angle(np.vdot(phi_top, cn @ phi_top))
assert abs(cn_top_phase - 2 * math.atan(x_top / 2)) < 1e-10


def transition_lag(psi):
    c0, c1 = phi0 @ psi, phi1 @ psi
    exact = np.exp(1j * (e1 - e0) * total_time / HBAR)
    return np.angle(c1 * np.conj(c0) * exact)


def position(psi):
    return np.vdot(psi, grid * psi).real / np.vdot(psi, psi).real


def lag_formula(zero, dt):
    return ((e1-zero)**3 - (e0-zero)**3) * dt**2 * total_time / (12*HBAR**3)


def cn_run(zero, n):
    step = crank_nicolson(ham - zero * identity, total_time / n)
    return propagate(step, start.astype(complex), n)


psi_exact = expm(-1j * ham * total_time / HBAR) @ start
psi_cn, psi_mid = cn_run(0.0, n_cn), cn_run(middle, n_cn)
cn_norm_drift = abs(np.linalg.norm(psi_cn) - 1)
assert cn_norm_drift < 1e-10
for psi, zero in ((psi_cn, 0.0), (psi_mid, middle)):
    next_order = n_cn * sum(abs((e - zero) * dt_cn / HBAR)**5
                            for e in (e0, e1)) / 80
    assert abs(transition_lag(psi) - lag_formula(zero, dt_cn)) < next_order
for offset in (-0.2, 0.2):                # the midpoint zero is the best
    assert transition_lag(cn_run(middle + offset, n_cn)) \
        > transition_lag(psi_mid)

# Taylor run inside its limit
dt_t = 0.025
n_t = round(total_time / dt_t)
assert dt_t < dt_safe
psi_t = propagate(taylor4(ham, dt_t), start.astype(complex), n_t)
x1_t = e1 * dt_t / HBAR
amp1 = math.sqrt(2) * (phi1 @ psi_t) * np.exp(1j * e1 * total_time / HBAR)
taylor_lag, taylor_loss = np.angle(amp1), 1 - abs(amp1)
taylor_lag_formula = n_t * x1_t**5 / 120
taylor_loss_formula = n_t * x1_t**6 / 144
assert abs(taylor_lag / taylor_lag_formula - 1) < 0.01
assert abs(taylor_loss / taylor_loss_formula - 1) < 0.01

# Taylor run above its limit: growth seeded by rounding alone
dt_bad = 1.05 * dt_limit
bad_step = taylor4(ham, dt_bad)
psi_bad, norms = start.astype(complex), [1.0]
for _ in range(600):
    psi_bad = bad_step @ psi_bad
    norms.append(np.linalg.norm(psi_bad))
growth = norms[-1] / norms[-2]
x_bad = e_max * dt_bad / HBAR
growth_formula = math.sqrt(1 + x_bad**6 * (x_bad**2 - 8) / 576)
assert abs(growth / growth_formula - 1) < 1e-3
first_double = next(k for k, value in enumerate(norms) if value > 2)

# Centred spectrum: wider limit, but damped low states
centre = 0.5 * (levels[0] + e_max)
ham_centred = ham - centre * identity
dt_limit_centred = 2 * math.sqrt(8) * HBAR / (e_max - levels[0])
assert abs(measured_limit(ham_centred, HBAR) / dt_limit_centred - 1) < 1e-7
dt_wide = 1.9 * dt_limit
ground_factor = abs(phi0 @ taylor4(ham_centred, dt_wide) @ phi0)
assert ground_factor < 0.9

# Crank-Nicolson steps for a given transition phase error
tolerance = 0.01
needed = []
for zero in (0.0, middle):
    n = math.ceil(total_time * math.sqrt(lag_formula(zero, 1.0) / tolerance))
    assert transition_lag(cn_run(zero, n)) <= tolerance
    assert transition_lag(cn_run(zero, int(0.9 * n))) > tolerance
    needed.append(n)


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("hbar", HBAR, "eV fs", ".6f")
show("hbar^2/m", HBAR2_M, "eV angstrom^2")
show("oscillator quantum", quantum, "eV", ".1f")
show("grid spacing", spacing, "angstrom", ".1f")
show("grid points", n_points, "", "d")
show("total time", total_time, "fs", ".0f")
show("ground level E0", e0, "eV", ".5f")
show("first excited level E1", e1, "eV", ".5f")
show("highest grid level", e_max, "eV", ".3f")
show("kinetic part of bound, 2 hbar^2/(m h^2)", 4 * hop, "eV", ".3f")
show("largest potential on grid", potential.max(), "eV", ".3f")
show("bound on highest level", e_bound, "eV", ".3f")
show("Taylor limit from highest level", dt_limit, "fs", ".5f")
show("Taylor limit from bound", dt_safe, "fs", ".5f")
show("CN step", dt_cn, "fs", ".3f")
show("CN number of steps", n_cn, "", "d")
show("x for E1 in CN step", x1, "rad", ".5f")
show("CN lag of E1 per step, measured", lag_one, "rad", ".4e")
show("CN lag of E1 per step, x^3/12", x1**3 / 12, "rad", ".4e")
show("top state exact phase per CN step", x_top, "rad", ".3f")
show("top state CN phase per step", cn_top_phase, "rad", ".3f")
show("CN norm drift over run", cn_norm_drift, "", ".0e")
show("CN transition lag, measured", transition_lag(psi_cn), "rad")
show("CN transition lag, formula", lag_formula(0.0, dt_cn), "rad")
show("centred zero of energy", middle, "eV", ".5f")
show("centred CN transition lag, measured", transition_lag(psi_mid), "rad",
     ".5f")
show("centred CN transition lag, formula", lag_formula(middle, dt_cn),
     "rad", ".5f")
show("Taylor step", dt_t, "fs", ".3f")
show("Taylor number of steps", n_t, "", "d")
show("x for E1 in Taylor step", x1_t, "rad", ".5f")
show("Taylor lag of E1 over run, measured", taylor_lag, "rad", ".3e")
show("Taylor lag of E1 over run, formula", taylor_lag_formula, "rad", ".3e")
show("Taylor amplitude loss of E1, measured", taylor_loss, "", ".3e")
show("Taylor amplitude loss of E1, formula", taylor_loss_formula, "", ".3e")
show("mean position at end, exact", position(psi_exact), "angstrom")
show("mean position at end, CN", position(psi_cn), "angstrom")
show("mean position at end, centred CN", position(psi_mid), "angstrom")
show("mean position at end, Taylor", position(psi_t), "angstrom")
show("unstable Taylor step", dt_bad, "fs", ".5f")
show("x for top state in unstable step", x_bad, "rad")
show("norm growth per unstable step, measured", growth)
show("norm growth per unstable step, formula", growth_formula)
show("first unstable step with norm above 2", first_double, "", "d")
show("Taylor limit, centred spectrum", dt_limit_centred, "fs", ".5f")
show("wide step for centred spectrum", dt_wide, "fs", ".5f")
show("ground amplitude factor per wide step", ground_factor)
show("transition phase tolerance", tolerance, "rad", ".2f")
show("CN steps from lag formula", needed[0], "", "d")
show("centred CN steps from lag formula", needed[1], "", "d")
show("H applications in Taylor run", 4 * n_t, "", "d")
show("break-even cost of CN step vs Taylor run", 4 * n_t / needed[0],
     "H applications", ".2f")
show("break-even cost of centred CN step vs Taylor run", 4 * n_t / needed[1],
     "H applications", ".2f")
print("no test failed")
```

Printed output:

```
hbar: 0.658212 eV fs
hbar^2/m: 7.6200 eV angstrom^2
oscillator quantum: 1.0 eV
grid spacing: 0.5 angstrom
grid points: 41
total time: 100 fs
ground level E0: 0.49898 eV
first excited level E1: 1.49491 eV
highest grid level: 64.106 eV
kinetic part of bound, 2 hbar^2/(m h^2): 60.960 eV
largest potential on grid: 6.562 eV
bound on highest level: 67.521 eV
Taylor limit from highest level: 0.02904 fs
Taylor limit from bound: 0.02757 fs
CN step: 0.100 fs
CN number of steps: 1000
x for E1 in CN step: 0.22712 rad
CN lag of E1 per step, measured: 9.6879e-04 rad
CN lag of E1 per step, x^3/12: 9.7627e-04 rad
top state exact phase per CN step: 9.739 rad
top state CN phase per step: 2.737 rad
CN norm drift over run: 2e-15
CN transition lag, measured: 0.9325 rad
CN transition lag, formula: 0.9400 rad
centred zero of energy: 0.99694 eV
centred CN transition lag, measured: 0.07211 rad
centred CN transition lag, formula: 0.07217 rad
Taylor step: 0.025 fs
Taylor number of steps: 4000
x for E1 in Taylor step: 0.05678 rad
Taylor lag of E1 over run, measured: 1.965e-05 rad
Taylor lag of E1 over run, formula: 1.967e-05 rad
Taylor amplitude loss of E1, measured: 9.304e-07
Taylor amplitude loss of E1, formula: 9.308e-07
mean position at end, exact: 1.6967 angstrom
mean position at end, CN: 1.7793 angstrom
mean position at end, centred CN: 1.7612 angstrom
mean position at end, Taylor: 1.6967 angstrom
unstable Taylor step: 0.03049 fs
x for top state in unstable step: 2.9698 rad
norm growth per unstable step, measured: 1.4060
norm growth per unstable step, formula: 1.4060
first unstable step with norm above 2: 115
Taylor limit, centred spectrum: 0.05854 fs
wide step for centred spectrum: 0.05518 fs
ground amplitude factor per wide step: 0.6662
transition phase tolerance: 0.01 rad
CN steps from lag formula: 9696
centred CN steps from lag formula: 2687
H applications in Taylor run: 16000
break-even cost of CN step vs Taylor run: 1.65 H applications
break-even cost of centred CN step vs Taylor run: 5.95 H applications
no test failed
```
